# Sidewall adatom diffusion and the axial growth of long nanowires: a program that tests the result

```python
"""
Result under test: diffusing sidewall adatoms add the axial growth rate
    V_side = 2 * J * Omega * lam / R
to a long wire whose tip absorbs every adatom that reaches it.
J     : atoms landing per time and sidewall area, averaged round the wire
Omega : crystal volume per deposited atom;  R : wire radius
lam   : sqrt(D*tau), D = diffusion coefficient, tau = mean time before loss
Dimensionless tests use depth/lam, density/(J*tau) and tip flow/(J*lam).
The example uses nm, s, eV and K; its inputs are rough model values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def wall_flow(length, tip=0.0, base=None, lit=None, cells=4000):
    """Finite-volume tip flow; base=None means a reflecting base."""
    h = length / cells
    source = np.ones(cells)
    if lit is not None:
        source[(np.arange(cells) + 0.5) * h > lit] = 0.0
    bands = np.zeros((3, cells))
    bands[0, 1:] = -1 / h**2
    bands[2, :-1] = -1 / h**2
    bands[1] = 1 + 2 / h**2
    bands[1, 0] = 1 + 3 / h**2
    source[0] += 2 * tip / h**2
    if base is None:
        bands[1, -1] = 1 + 1 / h**2
    else:
        bands[1, -1] = 1 + 3 / h**2
        source[-1] += 2 * base / h**2
    density = solve_banded((1, 1), bands, source)
    return 2 * (density[0] - tip) / h


# Long wire, finite wires, nonzero tip density and partial lighting
long_flow = wall_flow(14.0)
assert abs(long_flow - 1) < 1e-4
for length in (0.1, 0.7, 2.0):
    assert abs(wall_flow(length) / np.tanh(length) - 1) < 1e-4
    assert abs(wall_flow(length, base=0.0) / np.tanh(length / 2) - 1) < 1e-4
assert abs(wall_flow(0.1) / 0.1 - 1) < 0.005
assert abs(wall_flow(14.0, tip=0.3) - 0.7) < 1e-4
assert abs(wall_flow(12.0, lit=1.5) - (1 - np.exp(-1.5))) < 1e-3

# Random walkers: one-site hops, loss probability 0.005, start at depth lam
rng = np.random.default_rng(12)
walkers = 40000
loss_probability = 0.005
start = int(round(np.sqrt(0.5 / loss_probability)))
position = np.full(walkers, start)
captured = 0
while position.size:
    position = position[rng.random(position.size) > loss_probability]
    position = position + 2 * rng.integers(0, 2, position.size) - 1
    captured += np.count_nonzero(position == 0)
    position = position[position > 0]
capture_fraction = captured / walkers
# Tolerance is about four standard deviations of the sampling error
assert abs(capture_fraction - np.exp(-1)) < 0.01

# Uneven illumination round a cylinder with radius 0.7 lam
n_depth, n_angle, radius_ratio = 200, 24, 0.7
h = 10.0 / n_depth
arc = 2 * np.pi * radius_ratio / n_angle
main = np.full(n_depth, 2 / h**2)
main[0], main[-1] = 3 / h**2, 1 / h**2
side = np.full(n_depth - 1, -1 / h**2)
axial = diags([side, main, side], [-1, 0, 1])
ring = diags([-np.ones(n_angle - 1), 2 * np.ones(n_angle),
              -np.ones(n_angle - 1)], [-1, 0, 1]).tolil()
ring[0, -1] = ring[-1, 0] = -1
operator = (kron(axial, identity(n_angle))
            + kron(identity(n_depth), ring.tocsr() / arc**2)
            + identity(n_depth * n_angle)).tocsc()
angles = 2 * np.pi * np.arange(n_angle) / n_angle
light = np.maximum(0, np.cos(angles))
field = spsolve(operator, np.tile(light, n_depth)).reshape(n_depth, n_angle)
rim_flow = 2 * field[0] / h
assert rim_flow[0] > 1.5 * rim_flow[n_angle // 2]
assert abs(rim_flow.mean() / light.mean() - 1) < 0.003

# Tip advancing over a fixed wall; each newly formed cell starts empty
test_speed, dx, substeps = 0.5, 0.02, 400
dt = dx / test_speed / substeps
density = np.ones(500)
flow = np.zeros(501)
for period in range(150):
    density = np.concatenate(([0.0], density[:-1]))
    collected = 0.0
    for _ in range(substeps):
        flow[0] = 2 * density[0] / dx
        flow[1:-1] = (density[1:] - density[:-1]) / dx
        collected += flow[0] * dt
        density += dt * ((flow[1:] - flow[:-1]) / dx + 1 - density)
moving_flow = collected * test_speed / dx
test_p = test_speed / 2
moving_formula = np.sqrt(1 + test_p**2) - test_p
# The tip advances in finite jumps, which causes an error of order dx
assert abs(moving_flow - moving_formula) < 0.02


def tapered_wall(g):
    """Tip flow and relative radius at depth lam if all losses thicken."""
    x = np.linspace(0, 12, 200)
    guess = np.array([1 - np.exp(-x), np.exp(-x),
                      1 + g * (x - 1 + np.exp(-x))])

    def slopes(x, f):
        return np.array([f[1] / f[2], -f[2] * (1 - f[0]), g * f[0]])

    def ends(a, b):
        return np.array([a[0], a[2] - 1, b[1]])

    answer = solve_bvp(slopes, ends, x, guess, tol=1e-7, max_nodes=20000)
    assert answer.success
    return answer.sol(0.0)[1], answer.sol(1.0)[2]


small_g = 0.02
taper_coefficient = (tapered_wall(small_g)[0] - 1) / small_g
# Remaining difference is the second-order term in small_g
assert abs(taper_coefficient - 1 / 6) < 0.01

# Rough inputs for gold-catalysed GaAs wires with gallium limiting
R, L, lam = 30.0, 3000.0, 500.0
planar_rate, theta, T = 0.2, np.deg2rad(30.0), 820.0
lattice = 0.565
Omega = lattice**3 / 4
hop, attempt, hop_barrier = 0.4, 1e13, 0.8
site_density, tip_energy = 6.0, 0.6
surface_energy_SI, liquid_volume = 1.0, 0.02
pitch, warming = 1000.0, 10.0
kB = constants.k / constants.e
kT = kB * T
surface_energy = surface_energy_SI / constants.e * 1e-18

# Beam geometry by direct integration over surface normals
phi = (np.arange(200000) + 0.5) * 2 * np.pi / 200000
facing = np.sin(theta) * np.cos(phi)
assert abs(np.maximum(0, facing).mean() - np.sin(theta) / np.pi) < 1e-7
tilt = 0.02
gain = (np.maximum(0, facing + tilt * np.cos(theta)).mean()
        - np.maximum(0, facing).mean()) / tilt
assert abs(gain / (np.cos(theta) / 2) - 1) < 0.03
height = (np.arange(1000) + 0.5) / 1000
azimuth = (np.arange(1000) + 0.5) * 2 * np.pi / 1000
normal_beam = (np.sqrt(1 - height[:, None]**2) * np.sin(theta)
               * np.cos(azimuth) + height[:, None] * np.cos(theta))
dome_area = 2 * np.maximum(0, normal_beam).mean()
assert abs(dome_area - (1 + np.cos(theta)) / 2) < 1e-4

# Regular hexagon with inradius R: perimeter/area from its corners
corners = R / np.cos(np.pi / 6) * np.exp(1j * np.pi * np.arange(6) / 3)
following = np.roll(corners, -1)
perimeter = np.abs(following - corners).sum()
area = 0.5 * np.imag(np.conj(corners) * following).sum()
assert abs(perimeter / area * R / 2 - 1) < 1e-12

# Main result, checked by the volume delivered by the numerical tip flow
J = planar_rate * np.tan(theta) / (np.pi * Omega)
V_side = 2 * J * Omega * lam / R
delivered = long_flow * J * lam * 2 * np.pi * R * Omega
assert abs(delivered / (np.pi * R**2) / V_side - 1) < 1e-4
V_direct = planar_rate * (1 + np.cos(theta)) / (2 * np.cos(theta))
V_total = V_side + V_direct

# Sizes of neglected effects
reflecting = np.tanh(L / lam)
absorbing = np.tanh(L / (2 * lam))
assert abs(wall_flow(L / lam) - reflecting) < 1e-4
assert abs(wall_flow(L / lam, base=0.0) - absorbing) < 1e-4
D = hop**2 * attempt / 4 * np.exp(-hop_barrier / kT)
tau = lam**2 / D
far_density = J * tau
p = V_total * lam / (2 * D)
motion_loss = 1 - (np.sqrt(1 + p**2) - p)

curvature_energy = 2 * surface_energy * liquid_volume / R
drop_volume = 4 * np.pi * R**3 / 3
larger_R = (3 * (drop_volume + liquid_volume) / (4 * np.pi))**(1 / 3)
energy_step = 4 * np.pi * surface_energy * (larger_R**2 - R**2)
# Subtraction of nearly equal areas limits the available digits
assert abs(energy_step / curvature_energy - 1) < 1e-4
curvature_factor = np.exp(curvature_energy / kT)
tip_density = site_density * np.exp(-tip_energy / kT) * curvature_factor
tip_loss = tip_density / far_density
energy_ten_percent = kT * np.log(site_density * curvature_factor
                                 / (0.1 * far_density))

lit_depth = (pitch - 2 * R) / np.tan(theta)
shadow_loss = np.exp(-lit_depth / lam)
g = J * Omega * lam / (V_total * R)
for _ in range(12):
    taper_flow, radius_at_lam = tapered_wall(g)
    old_g = g
    g = J * Omega * lam / (R * (V_direct + V_side * taper_flow))
assert abs(g - old_g) < 1e-6
tilt_gain = planar_rate * g * R / (4 * lam * J * Omega)

loss_barrier = kT * np.log(attempt * tau)
hot_kT = kB * (T + warming)
hot_D = hop**2 * attempt / 4 * np.exp(-hop_barrier / hot_kT)
hot_tau = np.exp(loss_barrier / hot_kT) / attempt
hot_lam = np.sqrt(hot_D * hot_tau)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Numerical long-wire flow / (J lambda)", long_flow, digits=6)
show("Random-walk capture from depth lambda", capture_fraction)
show("Predicted capture from depth lambda", np.exp(-1))
show("Moving-tip test p", test_p)
show("Moving-tip test, simulated factor", moving_flow)
show("Moving-tip test, formula factor", moving_formula)
show("Numerical first-order taper coefficient", taper_coefficient)
show("Wire radius R", R, "nm")
show("Wire length L", L, "nm")
show("Diffusion length lambda", lam, "nm")
show("Planar growth rate", planar_rate, "nm/s")
show("Beam angle from wire axis", np.rad2deg(theta), "degrees")
show("Temperature", T, "K")
show("Lattice constant", lattice, "nm")
show("Crystal volume per Ga atom", Omega, "nm^3")
show("Mean sidewall flux J", J, "nm^-2 s^-1")
show("Sidewall supply J Omega", J * Omega, "nm/s")
show("Sidewall axial contribution", V_side, "nm/s")
show("Sidewall axial contribution", V_side * 3.6, "um/h")
show("Direct droplet contribution", V_direct, "nm/s")
show("Total axial rate", V_total, "nm/s")
show("Total axial rate", V_total * 3.6, "um/h")
show("Finite-length factor, reflecting base", reflecting, digits=6)
show("Finite-length factor, absorbing base", absorbing, digits=6)
show("Hop length", hop, "nm")
show("Attempt rate", attempt, "s^-1")
show("Hop barrier", hop_barrier, "eV")
show("Thermal energy kT", kT, "eV")
show("Diffusion coefficient D", D, "nm^2/s")
show("Adatom lifetime tau", tau, "s")
show("Far-wall adatom density", far_density, "nm^-2")
show("Site density", site_density, "nm^-2")
show("Far-wall coverage", 100 * far_density / site_density, "%")
show("Moving-tip parameter p", p)
show("Loss from tip motion", 100 * motion_loss, "%")
show("Free energy from droplet to sidewall", tip_energy, "eV")
show("Droplet surface energy", surface_energy, "eV/nm^2")
show("Liquid volume per Ga atom", liquid_volume, "nm^3")
show("Curvature factor for tip density", curvature_factor)
show("Loss from nonzero tip density", 100 * tip_loss, "%")
show("Free energy at which this loss is 10%", energy_ten_percent, "eV")
show("Wire pitch", pitch, "nm")
show("Fully lit depth", lit_depth, "nm")
show("Upper bound on shadowing loss", 100 * shadow_loss, "%")
show("Taper parameter g, all losses incorporated", g)
show("Wall thickening at depth lambda", R * (radius_at_lam - 1), "nm")
show("Taper gain, nonlinear solution", 100 * (taper_flow - 1), "%")
show("Taper gain, first-order formula", 100 * g / 6, "%")
show("Extra flux gain on tapered wall, first order", 100 * tilt_gain, "%")
show("Inferred loss barrier", loss_barrier, "eV")
show("Temperature rise", warming, "K")
show("Diffusion length after temperature rise", hot_lam, "nm")
show("Change of lambda", 100 * (hot_lam / lam - 1), "%")
print("PASS")
```

Output:

```
Numerical long-wire flow / (J lambda): 0.999998
Random-walk capture from depth lambda: 0.3648
Predicted capture from depth lambda: 0.3679
Moving-tip test p: 0.25
Moving-tip test, simulated factor: 0.7812
Moving-tip test, formula factor: 0.7808
Numerical first-order taper coefficient: 0.1664
Wire radius R: 30 nm
Wire length L: 3000 nm
Diffusion length lambda: 500 nm
Planar growth rate: 0.2 nm/s
Beam angle from wire axis: 30 degrees
Temperature: 820 K
Lattice constant: 0.565 nm
Crystal volume per Ga atom: 0.04509 nm^3
Mean sidewall flux J: 0.8151 nm^-2 s^-1
Sidewall supply J Omega: 0.03676 nm/s
Sidewall axial contribution: 1.225 nm/s
Sidewall axial contribution: 4.411 um/h
Direct droplet contribution: 0.2155 nm/s
Total axial rate: 1.441 nm/s
Total axial rate: 5.186 um/h
Finite-length factor, reflecting base: 0.999988
Finite-length factor, absorbing base: 0.995055
Hop length: 0.4 nm
Attempt rate: 1e+13 s^-1
Hop barrier: 0.8 eV
Thermal energy kT: 0.07066 eV
Diffusion coefficient D: 4.844e+06 nm^2/s
Adatom lifetime tau: 0.05161 s
Far-wall adatom density: 0.04207 nm^-2
Site density: 6 nm^-2
Far-wall coverage: 0.7012 %
Moving-tip parameter p: 7.435e-05
Loss from tip motion: 0.007435 %
Free energy from droplet to sidewall: 0.6 eV
Droplet surface energy: 6.242 eV/nm^2
Liquid volume per Ga atom: 0.02 nm^3
Curvature factor for tip density: 1.125
Loss from nonzero tip density: 3.294 %
Free energy at which this loss is 10%: 0.5215 eV
Wire pitch: 1000 nm
Fully lit depth: 1628 nm
Upper bound on shadowing loss: 3.853 %
Taper parameter g, all losses incorporated: 0.4028
Wall thickening at depth lambda: 4.74 nm
Taper gain, nonlinear solution: 6.539 %
Taper gain, first-order formula: 6.714 %
Extra flux gain on tapered wall, first order: 3.288 %
Inferred loss barrier: 1.906 eV
Temperature rise: 10 K
Diffusion length after temperature rise: 455 nm
Change of lambda: -8.996 %
PASS
```
